# Admittance of a Single Interface Trap Level and Its Conductance Peak

The conductance of a metal-oxide-semiconductor (MOS) capacitor, divided by the angular frequency $\omega$, can show a peak as the frequency is swept. This peak must be turned into a trap capacitance and a time constant $\tau$, and the calculation has to fix two factors. By what number is the peak height multiplied, and what value of $\omega\tau$ is assigned to the peak frequency? For one trap level on a uniform surface the answers are two and one, provided that the oxide capacitance has first been removed and the frequency is swept at fixed bias. Both answers follow from the linearized rate of electron capture and emission.

## Rate equation and equilibrium

Take an n-type semiconductor in depletion, with $N_t$ traps per unit area at its surface, all at energy $E_t$. They exchange electrons with the conduction band alone. Let $f$ be the fraction of traps that are filled, $n$ the electron density at the surface, $c$ the capture coefficient and $e$ the emission rate of a filled trap. The magnitude of the electron charge is $q$. An empty trap captures at the rate $cn$, so

$$\frac{df}{dt}=cn(1-f)-ef. \tag{1}$$

At the chosen bias $n=n_s$ and $f=f_0$. Capture and emission then balance:

$$cn_s(1-f_0)=ef_0. \tag{2}$$

The electrons are nondegenerate. With $\phi_T=kT/q$, conduction-band density $N_C$ and band edge $E_C$ at the surface, $n_s=N_C\exp[-(E_C-E_F)/kT]$. The Fermi function, with the trap degeneracy factor taken as one, gives

$$\frac{1-f_0}{f_0}=\exp\left(\frac{E_t-E_F}{kT}\right).$$

Inserting this ratio in (2) gives

$$e=cn_1,\qquad n_1=N_C\exp\left(-\frac{E_C-E_t}{kT}\right). \tag{3}$$

The trap level moves with the band edge at the surface, so $E_C-E_t$ and hence $n_1$ do not depend on bias. We take $c$ and $e$ to be constant during the signal too, which neglects any effect of the field on emission.

Equation (2) also gives the sum of the two rates:

$$cn_s+e=cn_s\left(1+\frac{1-f_0}{f_0}\right)=\frac{cn_s}{f_0}. \tag{4}$$

## Linearization

Let the surface potential change by $\delta\psi$, counted positive when it attracts electrons. If the surface electrons stay in equilibrium with the bulk, $n=n_s\exp(\delta\psi/\phi_T)$. For $|\delta\psi|\ll\phi_T$,

$$\delta n=n_s\frac{\delta\psi}{\phi_T}. \tag{5}$$

Put $n=n_s+\delta n$ and $f=f_0+\delta f$ into (1):

$$\frac{d\,\delta f}{dt}=\big[cn_s(1-f_0)-ef_0\big]+c(1-f_0)\delta n-(cn_s+e)\delta f-c\,\delta n\,\delta f.$$

The bracket vanishes by (2). The last term is a product of two small quantities and is dropped. What remains, with (5), is

$$\frac{d\,\delta f}{dt}=cn_s(1-f_0)\frac{\delta\psi}{\phi_T}-\frac{\delta f}{\tau},\qquad \tau=\frac{1}{cn_s+e}=\frac{f_0}{cn_s}. \tag{6}$$

The time constant contains both processes. Extra filled traps decay because more of them emit and because fewer empty ones are left to capture. Thus $\tau$ is shorter than either $1/(cn_s)$ or $1/e$.

For a signal proportional to $e^{j\omega t}$, the time derivative becomes $j\omega$. Multiply (6) by $\tau$ and use $cn_s\tau=f_0$:

$$(1+j\omega\tau)\,\delta f=f_0(1-f_0)\frac{\delta\psi}{\phi_T}. \tag{7}$$

## From occupancy to admittance

Each captured electron changes the trap charge by $-q$, whether the trap is a donor or an acceptor. The balancing charge on the gate side is therefore $\delta Q=+qN_t\,\delta f$ per unit area. Its current is $j\omega\,\delta Q$, and division by $\delta\psi$ gives the trap admittance

$$Y_t=\frac{j\omega C_t}{1+j\omega\tau},\qquad C_t=\frac{qN_tf_0(1-f_0)}{\phi_T}. \tag{8}$$

All admittances here are per unit area. The capacitance $C_t$ is the static response, reached when the occupancy has time to follow the potential. The factor $f_0(1-f_0)$ is at most $1/4$, its value at $f_0=1/2$. Levels many $kT$ from the Fermi level respond weakly because they are nearly all full or nearly all empty.

The inverse of (8),

$$\frac{1}{Y_t}=\frac{1}{j\omega C_t}+\frac{\tau}{C_t},$$

is the impedance of a capacitor $C_t$ in series with a resistance $\tau/C_t$. This branch lies in parallel with the depletion capacitance $C_D$. To separate conductance from capacitance, multiply numerator and denominator of (8) by $1-j\omega\tau$:

$$Y_t=\frac{\omega^2\tau C_t}{1+\omega^2\tau^2}+j\omega\frac{C_t}{1+\omega^2\tau^2}.$$

The total surface admittance, $Y_t+j\omega C_D=G_p+j\omega C_p$, therefore has

$$\frac{G_p}{\omega}=C_t\frac{\omega\tau}{1+\omega^2\tau^2},\qquad C_p=C_D+\frac{C_t}{1+\omega^2\tau^2}. \tag{9}$$

## The peak and its meaning

Write $x=\omega\tau>0$. Then

$$\frac{x}{1+x^2}=\frac{1}{x+1/x},\qquad x+\frac1x=2+\left(\sqrt{x}-\frac{1}{\sqrt{x}}\right)^2\ge2.$$

Equality requires $x=1$. At fixed bias $C_t$ and $\tau$ are constants, so $G_p/\omega$ has a single maximum:

$$\omega\tau=1,\qquad \left(\frac{G_p}{\omega}\right)_{\max}=\frac{C_t}{2}. \tag{10}$$

The division by $\omega$ is what creates the peak. The conductance itself, $G_p=(C_t/\tau)x^2/(1+x^2)$, rises steadily towards $C_t/\tau$ and has half that value at $x=1$.

Energy gives $G_p/\omega$ a direct meaning. A potential of amplitude $v$ dissipates the mean power $G_pv^2/2$. Over one period $2\pi/\omega$ the loss is

$$W=\frac{G_pv^2}{2}\,\frac{2\pi}{\omega}=\pi v^2\frac{G_p}{\omega}. \tag{11}$$

At low frequency the occupancy follows with little lag, and little energy is lost per cycle. At high frequency few electrons are exchanged in a cycle, and the loss is again small. Between these limits both the exchanged charge and its lag are appreciable.

Half the peak height is reached where $x/(1+x^2)=1/4$, or $x^2-4x+1=0$. The roots are $x=2\pm\sqrt3$, with ratio $(2+\sqrt3)^2=13.9$. A single level thus has a width of 1.14 decades in frequency, which can be compared with a measured curve before (10) is used.

A peak height yields $C_t$; to find $N_t$ from (8) one also needs $f_0$. Bias provides it. By (3) and (6), $1/\tau=c(n_s+n_1)$, so a plot of $1/\tau$ against a known $n_s$ has slope $c$ and intercept $cn_1$. Then $f_0=n_s/(n_s+n_1)$.

## Sweeping bias instead of frequency

At fixed frequency, a change of bias alters both $C_t$ and $\tau$, and the rule $\omega\tau=1$ no longer marks the maximum in general. Let $r=n_s/n_1$ and $w=\omega/e$. Then $f_0=r/(1+r)$, $f_0(1-f_0)=r/(1+r)^2$ and $\omega\tau=w/(1+r)$. Equation (9) becomes

$$\frac{G_p}{\omega}=\frac{qN_t}{\phi_T}\,\frac{wr}{(1+r)\,[(1+r)^2+w^2]}.$$

Setting the derivative of its logarithm with respect to $r$ to zero gives

$$\frac1r-\frac1{1+r}=\frac{2(1+r)}{(1+r)^2+w^2}.$$

The left side is $1/[r(1+r)]$. Cross-multiplication yields $(1+r)^2+w^2=2r(1+r)^2$, and division by $(1+r)^2$ gives

$$(\omega\tau)^2=2r-1. \tag{12}$$

The bias peak has $\omega\tau=1$ when $r=1$, that is, when the level is half full. For $\omega\ll e$ it approaches $r=1/2$ with $\omega\tau\to0$. A time constant read from a bias sweep by (10) can thus be far off.

## What the gate terminal sees

An instrument connected to the gate measures the surface admittance in series with the oxide capacitance $C_{ox}$. Define the complex capacitance as admittance divided by $j\omega$; its imaginary part is then $-G/\omega$. For the surface it is $C_s=C_D+C_t/(1+jx)$. With

$$A=C_{ox}+C_D,\qquad B=A+C_t,$$

we have $C_{ox}+C_s=(B+jAx)/(1+jx)$. The series combination is

$$C_g=\frac{C_{ox}C_s}{C_{ox}+C_s}=C_{ox}-\frac{C_{ox}^2}{C_{ox}+C_s}=C_{ox}-C_{ox}^2\frac{1+jx}{B+jAx}. \tag{13}$$

Multiplying the last fraction above and below by $B-jAx$ gives the numerator $B+Ax^2+jx(B-A)$. Since $B-A=C_t$, the measured conductance $G_m$ obeys

$$\frac{G_m}{\omega}=\frac{C_{ox}^2C_t\,x}{B^2+A^2x^2}=\frac{C_{ox}^2C_t}{B^2/x+A^2x}. \tag{14}$$

The last denominator equals $2AB+(B/\sqrt{x}-A\sqrt{x})^2$. The maximum therefore lies at

$$\omega\tau=\frac BA,\qquad \left(\frac{G_m}{\omega}\right)_{\max}=\frac{C_{ox}^2C_t}{2AB}. \tag{15}$$

The shift comes from feedback. At fixed gate voltage, charge balance requires $A\,\delta\psi+qN_t\,\delta f=0$: captured electrons lower the surface potential and repel others. Put $\delta\psi=-qN_t\,\delta f/A$ into (6), with $cn_s(1-f_0)=f_0(1-f_0)/\tau$:

$$\frac{d\,\delta f}{dt}=-\frac{1}{\tau}\left(1+\frac{C_t}{A}\right)\delta f=-\frac{B}{A}\,\frac{\delta f}{\tau}.$$

The relaxation is faster by the factor $B/A$ that appears in (15).

To undo the oxide, solve (13) for $C_s=C_{ox}^2/(C_{ox}-C_g)-C_{ox}$. With $C_g=C_m-jL$ and $L=G_m/\omega$, the denominator is $(C_{ox}-C_m)+jL$. The negative imaginary part of $C_s$ is

$$\frac{G_p}{\omega}=\frac{C_{ox}^2L}{(C_{ox}-C_m)^2+L^2}. \tag{16}$$

It is to this quantity that (10) applies.

## A worked example

Consider a 10 nm SiO2 film, with relative permittivity 3.9, on a model semiconductor at 300 K, where $\phi_T=25.85$ mV. The round parameters are: doping $N_D=10^{16}$ cm$^{-3}$, $N_C=3\times10^{19}$ cm$^{-3}$, relative permittivity 12, band bending $V_b=0.25$ V, $E_C-E_t=0.43$ eV and $N_t=10^{11}$ cm$^{-2}$. A cross section of $10^{-15}$ cm$^2$ times a thermal speed of $10^7$ cm/s gives $c=10^{-8}$ cm$^3$/s.

The two densities are

$$n_s=N_De^{-V_b/\phi_T}=6.31\times10^{11}\ \mathrm{cm^{-3}},\qquad n_1=1.79\times10^{12}\ \mathrm{cm^{-3}}.$$

Hence $f_0=6.31/(6.31+17.92)=0.260$. The rates are $cn_s=6.31\times10^3$ s$^{-1}$ and $e=1.79\times10^4$ s$^{-1}$, so $\tau=1/(2.42\times10^4\ \mathrm{s^{-1}})=41.3$ µs. By contrast $1/(cn_s)=158$ µs and $1/e=55.8$ µs. Equation (8) gives

$$C_t=\frac{(1.602\times10^{-19}\ \mathrm{C})(10^{11}\ \mathrm{cm^{-2}})(0.260)(0.740)}{0.02585\ \mathrm V}=119\ \mathrm{nF/cm^2}.$$

The peak of $G_p/\omega$ is 59.7 nF/cm$^2$ at $1/(2\pi\tau)=3.86$ kHz. Equation (9) gives the rest of the curve:

| $\omega\tau$ | $C_p-C_D$ (nF/cm$^2$) | $G_p/\omega$ (nF/cm$^2$) |
|---:|---:|---:|
| 0.1 | 118.2 | 11.8 |
| 0.3 | 109.5 | 32.9 |
| 1 | 59.7 | 59.7 |
| 3 | 11.9 | 35.8 |
| 10 | 1.2 | 11.8 |

The loss is the same at $\omega\tau=0.1$ and 10, since $x+1/x$ is unchanged by $x\to1/x$. The capacitance distinguishes the two sides.

For the gate we need $C_D$. At local bending $V$ the charge density is $\rho(V)=qN_D(1-e^{-V/\phi_T})$, with holes neglected. Integrating Poisson's equation once gives $Q^2/(2\varepsilon)=\int_0^{V_b}\rho\,dV$ for the semiconductor charge $Q$ per area, where $\varepsilon$ is its permittivity. Differentiation yields $C_D=dQ/dV_b=\varepsilon\rho(V_b)/Q=61.6$ nF/cm$^2$. The oxide has $C_{ox}=345.3$ nF/cm$^2$. Thus $A=406.9$ and $B=526.3$ nF/cm$^2$, and the gate peak lies at $\omega\tau=1.293$, or 4.99 kHz, with height 33.2 nF/cm$^2$. Twice this height is 66.5 nF/cm$^2$, 44% below the true $C_t$; the inverse peak frequency gives a $\tau$ that is 23% too short. Applying (16) before locating the peak removes both errors.

## A continuum of levels

Suppose instead that traps are spread evenly in energy, with density $D$ per area and per volt of $E_t/q$ (numerically the density per eV), and with the same $c$. Each slice contributes according to (9). From the Fermi function, $f_0(1-f_0)\,dE_t/(q\phi_T)=-df_0$. With $y=\omega/(cn_s)$, equation (6) gives $\omega\tau=yf_0$. If the band of levels extends many $kT$ to either side of the Fermi level,

$$\frac{G_p}{\omega}=qD\int_0^1\frac{yf_0}{1+y^2f_0^2}\,df_0=qD\,\frac{\ln(1+y^2)}{2y}. \tag{17}$$

A numerical search for its maximum gives $y=1.98$ and height $0.402\,qD$; the width at half height is 1.46 decades. If (10) were applied to this curve, twice the peak would fall 20% below $qD$, and $1/\omega$ at the peak would be about half of $1/(cn_s)$. The width helps to decide between the models, but an uneven surface also broadens the peak of a single level, as shown below.

## The model beside a real interface

The natural comparison is thermally grown SiO2 on silicon near room temperature. The doping, permittivities and capture cross section above are of a plausible order for it. The trap density is not typical of a well-annealed interface, where roughly $10^{10}$ cm$^{-2}$ eV$^{-1}$ is spread over the gap; $10^{11}$ cm$^{-2}$ in one level is far more. Two assumptions that such an interface breaks are the single level, whose replacement by a continuum has just been sized, and the uniform surface. For the latter, average (9) over a Gaussian spread of surface potential of 30 mV rms, an assumed size, with the same signal on every patch. A weighted sum over a grid of potentials puts the peak at $\omega\tau=1.18$ with height $0.419\,C_t$ and width 1.22 decades, where $\tau$ and $C_t$ belong to the mean potential. Twice the peak then underestimates $C_t$ by 16%. Of two patches displaced equally up and down in potential, the upper one here has $f_0$ nearer to one half, hence the larger $C_t$, and also the faster rate. This weighting gives part of the shift to higher frequency; with the same $C_t$ on every patch, the spread of rates alone puts the peak at $\omega\tau=1.07$. The direction depends on occupancy: for $f_0=0.9$ the same spread moves the peak down to $\omega\tau=0.52$. A real interface breaks both assumptions at once, and the combined effect is larger. Averaging (17) over the same 30 mV spread gives a peak at $y=2.26$, with $n_s$ taken at the mean potential, a height of $0.31\,qD$ and a width of 2.0 decades. Twice the peak is then 38% below $qD$, and 52% below for a 50 mV spread.

Temperature moves the peak frequency far more. At 350 K, with bending, trap depth and cross section held fixed, $N_C\propto T^{3/2}$ and thermal speed $\propto T^{1/2}$, the peak moves to 46 kHz, twelve times higher. The occupancy falls to 0.094 and $C_t/2$ to 22.6 nF/cm$^2$. The relation (10) survives, but its two parameters do not stay put.

The trap degeneracy factor, taken as one, also matters. If a filled trap had twice as many states as an empty one, $n_1$ in the rate equations would be halved. With $c$ unchanged, $f_0$ would become 0.413, $C_t$ 150 nF/cm$^2$ and $\tau$ 65 µs. Relation (10) would still hold.

The effects listed next are small for these numbers, within the limits stated:

- **Signal size.** Integrating (1) in time by a Runge–Kutta method for a 15 mV amplitude, and taking the fundamental, lowers $G_p/\omega$ at $\omega\tau=1$ by 0.2% relative to (9). So small a change is particular to this occupancy and frequency. At $\omega\tau=0.1$ and 10 the same signal changes $G_p/\omega$ by $-2\%$ and $+2\%$, and for nearly full traps it lowers the value at $\omega\tau=1$ by about 5%. For nearly empty traps $1-f\approx1$, and (1) becomes linear in $f$ with the drive $cn_s\exp(\delta\psi/\phi_T)$. For $\delta\psi=v\cos\omega t$ the cubic term of the exponential, with $\cos^3\omega t=(3\cos\omega t+\cos3\omega t)/4$, raises the fundamental by the fraction $(v/\phi_T)^2/8$, which is 4% at 15 mV.
- **Holes.** With equal capture coefficients and band densities and a 1.1 eV gap, the hole exchange rate is $2.6\times10^{-4}$ of $1/\tau$. This neglect fails towards inversion, where surface holes become plentiful.
- **Electron supply.** The equilibrium capture flux $N_tcn_s(1-f_0)$ is $3.0\times10^{-4}$ of the thermal flux, $n_s$ times a quarter of the thermal speed. This supports (5).
- **Series resistance.** A 0.5 mm wafer with mobility 1000 cm$^2$/Vs adds 0.031 ohm cm$^2$, which changes the gate conductance at its peak by 0.02%. Above the peak the error grows about as $\omega^2$, reaching 0.24% at $\omega\tau=10$ and 24% at $\omega\tau=100$ (386 kHz), and (16) does not remove it. Contact resistance is extra.
- **Oxide field.** Adding the magnitudes of the semiconductor charge and of $qN_t$ bounds the field by 0.13 MV/cm if fixed oxide charge is absent. Breakdown is roughly at 10 MV/cm.
- **Tunnelling.** For a rectangular 3 eV barrier and a mass of 0.4 electron masses, the semiclassical transmission factor through 10 nm is about $10^{-49}$. In the same estimate, a trap 0.2 nm inside the oxide captures about ten times more slowly. Traps spread over such depths have no common $\tau$, and (10) then fails even if their energies coincide.
